\section*{Net Hertz-Knudsen flux from balance at saturation}

\section*{The problem}

A flat surface of a pure condensed phase, held at temperature $T$, faces its own vapour. The vapour is an ideal gas of single atoms of mass $m$, and $k$ is the Boltzmann constant. Heat is supplied or removed as needed, so that evaporation and condensation do not change $T$. Fluxes are numbers of atoms per unit area and time. The net flux $J$ is counted positive when atoms leave the condensed phase.

The saturation pressure $p_{\rm s}(T)$ is the pressure at which vapour and condensed phase are in equilibrium. Away from saturation, the atoms that arrive at the surface are assumed to have the velocities of the incoming half of a Maxwell distribution at the same temperature $T$. The pressure $p$ denotes the pressure of the complete Maxwellian gas to which this incoming half would belong. Part (h) examines how $p$ differs from the normal stress on the surface.

The task is to find the net flux from what is known at saturation, and to establish which further assumptions this requires. The numerical example uses round model parameters: $m=50$ u, $T=1500$ K, $p_{\rm s}=1$ Pa and $p=0.2$ Pa.

\section*{(a) The arriving flux}

\textbf{Question.} How many atoms strike unit area per unit time?

\textbf{Solution.} Let $v>0$ be the speed of approach along the surface normal. In a Maxwellian gas of density $n=p/(kT)$ the normal velocity has the distribution
\begin{equation}
f(v)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/(2kT)},
\end{equation}
normalized over both signs of $v$. Atoms with approach speed $v$ that strike unit area in a time $dt$ come from a layer of thickness $v\,dt$. The arriving flux is therefore
\begin{align}
J_{\rm in}&=n\int_0^\infty v f(v)\,dv
 =n\sqrt{\frac{m}{2\pi kT}}\left[-\frac{kT}{m}e^{-mv^2/(2kT)}\right]_0^\infty \nonumber\\
&=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
 =n\sqrt{\frac{kT}{2\pi m}} .
\end{align}
Inserting $n=p/(kT)$ gives
\begin{equation}
J_{\rm in}=\frac{p}{\sqrt{2\pi mkT}},\qquad
J_{\rm s}\equiv\frac{p_{\rm s}}{\sqrt{2\pi mkT}} .
\label{eq:in}
\end{equation}
The second expression is the arriving flux at saturation. With $m=8.303\times10^{-26}$ kg and $kT=2.071\times10^{-20}$ J, the example has $J_{\rm s}=9.62\times10^{21}\ {\rm m^{-2}\,s^{-1}}$. The actual arriving flux is one fifth of this, $J_{\rm in}=1.92\times10^{21}\ {\rm m^{-2}\,s^{-1}}$.

\section*{(b) Two coefficients at saturation}

\textbf{Question.} The condensation coefficient $\alpha_{\rm c}$ is the fraction of arriving atoms that join the condensed phase. The evaporation coefficient $\alpha_{\rm e}$ is the flux of atoms that come from the condensed phase and reach the vapour, divided by $J_{\rm s}$. How are the two related at saturation?

\textbf{Solution.} By these definitions the one-way fluxes are
\begin{equation}
J_{\rm e}=\alpha_{\rm e}J_{\rm s},\qquad J_{\rm c}=\alpha_{\rm c}J_{\rm in}.
\end{equation}
Atoms that are reflected, or that stay on the surface for a while and leave again without joining the condensed phase, appear in neither flux. The net flux is
\begin{equation}
J=J_{\rm e}-J_{\rm c}
=\frac{\alpha_{\rm e}\,p_{\rm s}-\alpha_{\rm c}\,p}{\sqrt{2\pi mkT}} .
\label{eq:two}
\end{equation}
At $p=p_{\rm s}$ the two phases are in equilibrium and $J=0$. Equation (\ref{eq:two}) then requires
\begin{equation}
\alpha_{\rm e}(p_{\rm s})=\alpha_{\rm c}(p_{\rm s}) .
\label{eq:equal}
\end{equation}

This argument uses the balance of the total fluxes. Detailed balance is a stronger statement: at equilibrium each process is as frequent as its time reverse. The reverse of an atom arriving with normal speed $v$ and joining the condensed phase is an atom leaving that phase with normal speed $v$. If $s(v)$ is the probability that an arriving atom of normal speed $v$ condenses, the evaporated flux per unit interval of $v$ is
\begin{equation}
j_{\rm e}(v)=s(v)\,n_{\rm s}\,v f(v),\qquad n_{\rm s}=\frac{p_{\rm s}}{kT}.
\label{eq:class}
\end{equation}
Integrating over $v$ and dividing by $J_{\rm s}$ recovers (\ref{eq:equal}), with both coefficients equal to the flux-weighted average of $s(v)$. Equation (\ref{eq:class}) also shows that evaporated atoms have a half-Maxwellian distribution if $s$ does not depend on $v$, and a different one if it does.

\section*{(c) The net flux away from saturation}

\textbf{Question.} What must be added to (\ref{eq:equal}) to obtain $J$ at other pressures, and what is the result?

\textbf{Solution.} Equation (\ref{eq:equal}) holds at one pressure, whereas (\ref{eq:two}) contains two coefficients that may each vary with $p$. Even the slope of $J$ at saturation is not fixed by the equality. Differentiating (\ref{eq:two}) and writing $\alpha$ for the common value at $p_{\rm s}$, one finds
\begin{equation}
\sqrt{2\pi mkT}\,\left.\frac{dJ}{dp}\right|_{p_{\rm s}}
=p_{\rm s}\left(\frac{d\alpha_{\rm e}}{dp}-\frac{d\alpha_{\rm c}}{dp}\right)_{p_{\rm s}}-\alpha .
\end{equation}

A simple assumption that suffices is that neither coefficient depends on $p$. For evaporation this means that the condensed phase emits at a rate set by its own state, whatever vapour is present. For condensation it means that the fate of an arriving atom is not affected by how many others arrive. Both coefficients then keep their saturation value $\alpha$ at every pressure, and (\ref{eq:two}) becomes
\begin{equation}
\boxed{\;J=\frac{\alpha\,(p_{\rm s}-p)}{\sqrt{2\pi mkT}}\;}
\label{eq:hk}
\end{equation}
In vacuum, $p=0$, the flux is $\alpha J_{\rm s}$. Since $\alpha\le1$, it is at most $J_{\rm s}$. At $p=p_{\rm s}$ the flux vanishes, and for $p>p_{\rm s}$ it is negative, which is net condensation. The value of $\alpha$ is not determined by thermodynamics; it depends on the kinetics of the surface.

\section*{(d) A surface with three intermediate states}

\textbf{Question.} Atoms pass between vapour and condensed phase through three surface states $i=1,2,3$. An atom in state $i$ moves to state $j$, to the vapour or to the condensed phase at constant rates. At saturation the flow between each pair of states is $W_{ij}J_{\rm s}$ in either direction. The flow between state $i$ and the vapour is $q_iJ_{\rm s}$ each way, and that between state $i$ and the condensed phase is $B_iJ_{\rm s}$ each way. Find $\alpha_{\rm c}$ and $\alpha_{\rm e}$ separately, and then $J$ at any $p$, for
\begin{align}
&q=(0.5,\,0.3,\,0.1),\qquad B=(0,\,0.2,\,1.0),\nonumber\\
&W_{12}=0.6,\quad W_{13}=0.2,\quad W_{23}=0.8 .
\end{align}

\textbf{Solution.} The entries $q_i$ add up to 0.9, so one arriving atom in ten is reflected at once. Let $h_i$ be the probability that an atom now in state $i$ ends in the condensed phase before it reaches the vapour. Its next move goes to each destination with a probability proportional to the corresponding rate, and all rates out of state $i$ are the saturation flows divided by the same equilibrium population. That population cancels, which leaves
\begin{equation}
\Big(\sum_j W_{ij}+q_i+B_i\Big)h_i-\sum_j W_{ij}h_j=B_i .
\label{eq:h}
\end{equation}
With the given numbers,
\begin{align}
1.3h_1-0.6h_2-0.2h_3&=0,\nonumber\\
1.9h_2-0.6h_1-0.8h_3&=0.2,\\
2.1h_3-0.2h_1-0.8h_2&=1.0,\nonumber
\end{align}
whose solution is $h=(0.3434,\,0.5098,\,0.7031)$. Since $q_i$ is the fraction of arriving atoms that enter state $i$,
\begin{align}
\alpha_{\rm c}=\sum_i q_ih_i&=0.5(0.3434)+0.3(0.5098)+0.1(0.7031)\nonumber\\
&=0.395 .
\end{align}

For evaporation into vacuum, let $y_i$ be the steady population of state $i$ divided by its equilibrium population. Loss from state $i$ equals supply from the other states and from the condensed phase:
\begin{equation}
\Big(\sum_j W_{ij}+q_i+B_i\Big)y_i=\sum_j W_{ji}y_j+B_i .
\end{equation}
Detailed balance gives $W_{ji}=W_{ij}$, so these are the equations (\ref{eq:h}) and $y_i=h_i$. The flux into the vapour is $J_{\rm s}\sum_iq_iy_i$, and hence $\alpha_{\rm e}=\sum_iq_ih_i=\alpha_{\rm c}$. The two coefficients answer different questions, one about the fate of single arrivals and the other about a steady population. Their equality follows already from the balance of total fluxes at saturation, as in part (b). The symmetry of the flows gives the stronger result $y_i=h_i$ for each state.

With vapour present, let $x=p/p_{\rm s}$. The supply to state $i$ becomes $B_i+xq_i$. The equations are linear, so $y_i=h_i+x r_i$, where $r_i$ is the response to the vapour supply at saturation. At $x=1$ equilibrium requires $y_i=1$, and therefore $r_i=1-h_i$. The net flux, counted at the condensed phase, is
\begin{equation}
\frac{J}{J_{\rm s}}=\sum_iB_i(1-y_i)=(1-x)\sum_iB_i(1-h_i).
\end{equation}
To evaluate the sum, add (\ref{eq:h}) over $i$. The terms with $W_{ij}$ cancel by symmetry, leaving $\sum_i(q_i+B_i)h_i=\sum_iB_i$, or $\sum_iB_i(1-h_i)=\sum_iq_ih_i=\alpha$. Thus $J=\alpha(1-x)J_{\rm s}$, which is (\ref{eq:hk}). Numerical steady states at five pressures between 0 and $1.5\,p_{\rm s}$ agree with this law.

If the rate from state 1 to state 2 is tripled and its reverse is left alone, the steady flux at $p=p_{\rm s}$ is $-0.118J_{\rm s}$. A lasting flux between phases in equilibrium is impossible, so such a set of rates cannot describe a surface with this saturation pressure. Another saturation pressure does not repair the model. The net flux vanishes at $p=0.751\,p_{\rm s}$, but atoms then still circulate, with a net flow into the vapour from states 2 and 3 and back through state 1. Detailed balance forbids such a circulation at equilibrium.

\section*{(e) Fluxes in the example}

\textbf{Question.} Find the one-way fluxes, the net flux and the mass flux at $p=0.2$ Pa for the surface of part (d).

\textbf{Solution.} With $\alpha=0.395$,
\begin{align}
J_{\rm e}&=0.395\times9.62\times10^{21}
=3.80\times10^{21}\ {\rm m^{-2}\,s^{-1}},\nonumber\\
J_{\rm c}&=0.395\times1.92\times10^{21}
=0.76\times10^{21}\ {\rm m^{-2}\,s^{-1}},\\
J&=J_{\rm e}-J_{\rm c}=3.04\times10^{21}\ {\rm m^{-2}\,s^{-1}}.\nonumber
\end{align}
Multiplication by $m$ gives a mass loss of $2.52\times10^{-4}\ {\rm kg\,m^{-2}\,s^{-1}}$. The returning vapour cancels one fifth of the evaporation, because $p/p_{\rm s}=0.2$ and the same $\alpha$ multiplies both terms.

\section*{(f) A surface whose sites can fill}

\textbf{Question.} Now let atoms pass through a single layer of $N$ sites per unit area, a fraction $\theta$ of them filled. An arriving atom is held if it meets an empty site and reflected otherwise. A held atom leaves for the vapour at rate $\kappa$ and joins the condensed phase at the same rate $\kappa$. The condensed phase supplies atoms to each empty site, also at rate $\kappa$, and $N\kappa=J_{\rm s}$. Treat the sites in mean field, without correlations. Does (\ref{eq:hk}) hold with a constant $\alpha$?

\textbf{Solution.} With $x=p/p_{\rm s}$, arrivals fill each empty site at rate $x\kappa$. In the steady state
\begin{align}
(x+1)\kappa(1-\theta)&=2\kappa\theta \nonumber\\
\Rightarrow\quad x+1&=(x+3)\theta \nonumber\\
\Rightarrow\quad \theta&=\frac{1+x}{3+x},\qquad 1-\theta=\frac{2}{3+x}.
\end{align}
At saturation $\theta=\tfrac12$. The capture of arriving atoms in empty sites and desorption to the vapour are then both $J_{\rm s}/2$, as are supply from the condensed phase and return to it, so detailed balance is satisfied.

A held atom has equal chances of going either way. The fraction of arrivals that condense is therefore $(1-\theta)/2$. Likewise, the condensed phase supplies $N\kappa(1-\theta)=J_{\rm s}(1-\theta)$, and half of this reaches the vapour. Hence
\begin{equation}
\alpha_{\rm c}=\alpha_{\rm e}=\frac{1-\theta}{2}=\frac{1}{3+x},\qquad
\frac{J}{J_{\rm s}}=\frac{1-x}{3+x}.
\label{eq:fill}
\end{equation}
In this model the coefficients are equal at every pressure, yet they are not constant, because filled sites obstruct both directions alike. The common value is $1/4$ at saturation and $1/3$ in vacuum. Using the saturation value for evaporation into vacuum gives $0.25J_{\rm s}$ where the model gives $0.333J_{\rm s}$, an error of $-25\%$ relative to the latter.

Close to saturation, put $x=1-\epsilon$. Then $J/J_{\rm s}=\epsilon/(4-\epsilon)\approx\epsilon/4$, so the law with $\alpha=1/4$ is correct to first order in $\epsilon$. A coefficient obtained near saturation may thus describe small departures well and still fail in vacuum.

\section*{(g) Vapour at another temperature}

\textbf{Question.} Suppose that an atom condenses if its normal kinetic energy exceeds $E_0$, and is reflected otherwise. The surface is at $T$, but the arriving atoms are half-Maxwellian at $T_{\rm g}$. Find $\alpha_{\rm c}$ and explain why the isothermal condition is needed.

\textbf{Solution.} Condensing atoms have $v>v_0$ with $mv_0^2/2=E_0$. The prefactors of the distribution cancel in the ratio of fluxes:
\begin{equation}
\alpha_{\rm c}(T_{\rm g})=
\frac{\int_{v_0}^\infty v\,e^{-mv^2/(2kT_{\rm g})}dv}
{\int_0^\infty v\,e^{-mv^2/(2kT_{\rm g})}dv}
=e^{-E_0/(kT_{\rm g})}.
\end{equation}
For $E_0=0.10$ eV this is 0.461 at $T_{\rm g}=1500$ K and 0.380 at 1200 K, which is 18\% lower. The emission from a surface at 1500 K is fixed by balance with saturated vapour at 1500 K. If it does not depend on the vapour actually present, as assumed in part (c), $\alpha_{\rm e}$ remains 0.461. The two coefficients now differ, and the arriving flux contains $\sqrt{T_{\rm g}}$ in place of $\sqrt T$. With $\sqrt{2\pi mkT}$ kept as the common denominator, $p_{\rm s}$ is multiplied by 0.461 and $p$ by $0.380\sqrt{1500/1200}=0.425$. In this example the pressures therefore no longer combine into the single difference $p_{\rm s}-p$.

\section*{(h) Which pressure enters the law}

\textbf{Question.} Return to equal temperatures and to a constant $\alpha$, and let the condensation probability be independent of velocity. Find the normal stress $P$ in the vapour at the surface, within a layer so thin that collisions there can be neglected. Express $J$ through $P$.

\textbf{Solution.} The stress is the sum of the momentum brought by arriving atoms and that carried off by leaving atoms, per unit area and time. Both contributions are positive, since the normal velocity enters squared. The arriving half contributes
\begin{equation}
mn\int_0^\infty v^2f(v)\,dv=mn\,\frac12\,\frac{kT}{m}=\frac{nkT}{2}=\frac p2 ,
\end{equation}
because the mean of $v^2$ over both signs is $kT/m$ and each sign supplies half.

The leaving atoms are of two kinds. By (\ref{eq:class}) with $s=\alpha$, the evaporated atoms form a half-Maxwellian with pressure parameter $\alpha p_{\rm s}$. At saturation the whole leaving stream is half-Maxwellian with parameter $p_{\rm s}$, so the atoms that return without condensing must supply the remainder, $(1-\alpha)p_{\rm s}$. Assume that the pressure changes neither the velocity distribution of the evaporated atoms nor that of the returning ones. The number of returning atoms is proportional to the arriving flux, so at pressure $p$ they form a half-Maxwellian with parameter $(1-\alpha)p$. Together,
\begin{equation}
p_{\rm out}=\alpha p_{\rm s}+(1-\alpha)p .
\end{equation}
The leaving stream contributes $p_{\rm out}/2$, and
\begin{equation}
P=\frac{p+p_{\rm out}}2=p+\frac\alpha2\,(p_{\rm s}-p).
\end{equation}
Subtracting this from $p_{\rm s}$ gives
\begin{equation}
p_{\rm s}-P=\Big(1-\frac\alpha2\Big)(p_{\rm s}-p).
\label{eq:diff}
\end{equation}
Solving for $p_{\rm s}-p$ and inserting it into (\ref{eq:hk}) yields
\begin{equation}
J=\frac{2\alpha}{2-\alpha}\;\frac{p_{\rm s}-P}{\sqrt{2\pi mkT}} .
\label{eq:stress}
\end{equation}
Equations (\ref{eq:hk}) and (\ref{eq:stress}) describe the same flux in different pressure variables. For $\alpha\ll1$ the prefactors agree to first order in $\alpha$. For $\alpha=1$ the prefactor in (\ref{eq:stress}) is 2. This does not double the largest evaporation rate: in vacuum $P=p_{\rm s}/2$, from the recoil of the leaving atoms, and the flux is again $J_{\rm s}$.

In the example, taking the entry fractions of part (d) to be independent of velocity,
\begin{align}
p_{\rm out}&=0.395(1)+0.605(0.2)=0.516\ {\rm Pa},\nonumber\\
P&=\tfrac12(0.2+0.516)=0.358\ {\rm Pa}.
\end{align}
The prefactor is $2\alpha/(2-\alpha)=0.492$, and
\begin{equation}
J=0.492\times(1-0.358)\times9.62\times10^{21}
=3.04\times10^{21}\ {\rm m^{-2}\,s^{-1}},
\end{equation}
as in part (e). If $P$ is put in place of $p$ in (\ref{eq:hk}), the result is $2.44\times10^{21}\ {\rm m^{-2}\,s^{-1}}$, which is 20\% below the correct flux. By (\ref{eq:diff}) the relative error of this replacement is $-\alpha/2$, so its magnitude grows with the condensation coefficient. The numerical output lists these values with further digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS
molecular mass: 50.0 u
molecular mass: 8.30270e-26 kg
temperature: 1500 K
thermal energy kT: 2.07097e-20 J
saturation pressure psat: 1.00 Pa
arriving-flux pressure p: 0.20 Pa
THREE-STATE SURFACE (flows at saturation / J_sat)
entry from vapour to states 1,2,3: [0.5 0.3 0.1]
exchange 1-2, 1-3, 2-3: 0.6, 0.2, 0.8
exchange of states 1,2,3 with condensed phase: [0.  0.2 1. ]
equilibrium populations 1,2,3 (m^-2): [3.e+15 2.e+15 1.e+15]
capture probability from states 1,2,3: [0.34344 0.50976 0.70309]
condensation coefficient: 0.394956
evaporation coefficient: 0.394956
net flux/J_sat at psat, 1->2 rate tripled: -0.11773
FLUXES
J_sat: 9.62085e+21 m^-2 s^-1
arriving flux J_in: 1.92417e+21 m^-2 s^-1
one-way evaporation: 3.79982e+21 m^-2 s^-1
one-way condensation: 7.59963e+20 m^-2 s^-1
net evaporation J: 3.03985e+21 m^-2 s^-1
net mass flux: 2.52390e-04 kg m^-2 s^-1
SITE-FILLING MODEL
filled fraction, vacuum: 0.33333
filled fraction, saturation: 0.50000
evaporation coefficient, vacuum: 0.33333
common coefficient, saturation: 0.25000
vacuum flux error with saturation value: -25.00 %
THRESHOLD MODEL
threshold energy: 0.10 eV
condensation coefficient, gas at 1500 K: 0.46133
condensation coefficient, gas at 1200 K: 0.38021
NORMAL STRESS
outgoing pressure parameter p_out: 0.51597 Pa
normal stress P: 0.35798 Pa
factor 2 alpha/(2-alpha): 0.49214
net flux from P and this factor: 3.03985e+21 m^-2 s^-1
flux if P is put in place of p: 2.43955e+21 m^-2 s^-1
error of that replacement: -19.75 %
\end{verbatim}
